\section*{Adatom diffusion along a line of alternating barriers}

\section*{Problem}

A single adatom moves along a line of surface wells by thermally activated hops. The barriers between neighbouring wells alternate between $E_1=0.6$ eV and $E_2=0.7$ eV, and all hops have the same prefactor $\nu$. It is claimed that at $T=600$ K the diffusivity is about one quarter of that on a line where every barrier is $0.6$ eV.

\begin{enumerate}
\item[(a)] Derive the long-time diffusivity for wells of equal depth, and test the claim.
\item[(b)] The words ``alternating barriers'' can also mean that the escape barrier belongs to the well: $0.6$ eV in both directions from one well, $0.7$ eV in both directions from the next. Does this change the answer?
\item[(c)] Find the high- and low-temperature limits, the temperature at which the ratio is $1/4$, and the local activation energy.
\item[(d)] Evaluate the diffusivities for a mean well spacing $a=0.4$ nm and $\nu=10^{12}\ \mathrm{s^{-1}}$, and find the root-mean-square displacement after 1 ms.
\item[(e)] Determine how far the ratio moves when the prefactors differ, the energies are slightly wrong, double jumps occur, the adatom can go round the high barriers, or it tunnels. Use the mass of Ga where a mass is needed.
\end{enumerate}

\section*{Solution}

\subsection*{Conventions}

Let
\begin{equation}
\Gamma_i=\nu e^{-E_i/kT},\qquad
r=\frac{\Gamma_2}{\Gamma_1}=e^{-(E_2-E_1)/kT}.
\end{equation}
Each $\Gamma_i$ is the rate of a hop in one direction; the total escape rate from a well on a uniform line is therefore $2\Gamma_1$. Successive hops are taken as independent: the adatom loses its excess energy in each well before it hops again. Other adatoms, capture at steps and desorption are left out.

The diffusivity $D$ is defined by the long-time growth of the variance of position, $2Dt$. This agrees with Fick's law $J=-D\,\partial c/\partial x$. With conservation of atoms, that law gives $\partial c/\partial t=D\,\partial^2c/\partial x^2$. Multiplying by $x^2$ and integrating by parts twice, for a normalized packet that vanishes far away, gives
\begin{equation}
\frac{d\langle x^2\rangle}{dt}=D\int x^2\frac{\partial^2 c}{\partial x^2}\,dx=2D\int c\,dx=2D .
\end{equation}

On a uniform line each hop has squared length $a^2$, hops occur at total rate $2\Gamma_1$, and their directions are independent. The variance therefore grows at the rate $2\Gamma_1a^2$, so that $D_1=\Gamma_1a^2$.

\subsection*{(a) Equal wells, alternating barriers}

Let $p_0,p_1,p_2$ be the occupations of three successive wells, the first pair separated by $E_1$ and the second by $E_2$. Because the wells are equally deep, the forward and backward rates over a given barrier are equal. In a steady state the same current $J$ crosses both barriers:
\begin{equation}
J=\Gamma_1(p_0-p_1)=\Gamma_2(p_1-p_2).
\end{equation}
Solving for the two drops and adding them eliminates $p_1$:
\begin{equation}
p_0-p_2=J\left(\frac1{\Gamma_1}+\frac1{\Gamma_2}\right).
\end{equation}
The barriers act as resistances in series. Wells 0 and 2 are equivalent and lie one period, $2a$, apart. The concentration per length is $p/a$ on the scale of many periods, so its gradient is $-(p_0-p_2)/(2a^2)$. Fick's law then gives
\begin{equation}
D=\frac{2a^2J}{p_0-p_2}
=\frac{2a^2}{1/\Gamma_1+1/\Gamma_2}
=\frac{2a^2\Gamma_1\Gamma_2}{\Gamma_1+\Gamma_2}.
\label{eq:D}
\end{equation}
Dividing by $D_1=\Gamma_1a^2$ and then dividing numerator and denominator by $\Gamma_1$,
\begin{equation}
\boxed{\frac{D}{D_1}=\frac{2r}{1+r}}
\label{eq:ratio}
\end{equation}

The steady state can be avoided by following a density wave in time. This also shows whether the position of the wells within the period matters. Call the two kinds of well A and B. Let B lie a distance $b$ to the right of A across the low barrier; the next B to the left is then $2a-b$ away, across the high one. With occupations $Ae^{ikx}$ and $Be^{ikx}$ on the two kinds of well, the rate equations are
\begin{align}
\dot A&=-SA+hB, & \dot B&=-SB+h^*A,\\
S&=\Gamma_1+\Gamma_2, & h&=\Gamma_1e^{ikb}+\Gamma_2e^{-ik(2a-b)}.
\end{align}
Solutions proportional to $e^{\lambda t}$ require $(\lambda+S)^2=|h|^2$. The relative phase of the two terms in $h$ is $2ka$, so
\begin{equation}
|h|^2=\Gamma_1^2+\Gamma_2^2+2\Gamma_1\Gamma_2\cos 2ka
=S^2-4\Gamma_1\Gamma_2\sin^2 ka .
\end{equation}
The slow root is $\lambda=-S+|h|$. For small $k$, $\sqrt{S^2-\epsilon}\simeq S-\epsilon/2S$ gives
\begin{equation}
\lambda\simeq-\frac{2\Gamma_1\Gamma_2}{\Gamma_1+\Gamma_2}\,a^2k^2 .
\end{equation}
A diffusing wave decays as $e^{-Dk^2t}$, which reproduces \eqref{eq:D}. The distance $b$ has dropped out: at a given period, the placing of the wells has no effect on the long-time diffusivity. The other root, $\lambda\simeq-2S$, is the fast equalization of the two occupations.

At 600 K, $kT=0.05170$ eV. Hence
\begin{equation}
\frac{E_2-E_1}{kT}=\frac{0.1}{0.05170}=1.934,\qquad
r=e^{-1.934}=0.1446,
\end{equation}
\begin{equation}
\frac{D}{D_1}=\frac{2(0.1446)}{1.1446}=0.253 .
\end{equation}
The claim holds under the stated assumptions. As a direct check, the rate equations were propagated for 241 wells, starting from the central one. The growth of the mean squared displacement between times $100/\Gamma_1$ and $200/\Gamma_1$ gave $D/D_1=0.2526$, the value of \eqref{eq:ratio} to the printed digits.

Two other averages give different numbers. The mean of the two rates would give $(1+r)/2=0.572$. This describes the first instant: an adatom placed in a well leaves at total rate $\Gamma_1+\Gamma_2$, so for equally spaced wells ($b=a$) its mean squared displacement initially grows at $(\Gamma_1+\Gamma_2)a^2$. For other $b$ the initial rate is $\Gamma_1b^2+\Gamma_2(2a-b)^2$; unlike $D$, it depends on the placing of the wells. Later, an adatom that has just crossed a low barrier faces a high one ahead and the low one behind. It tends to go back, and those hops cancel. Using the mean barrier, $0.65$ eV, would give $\sqrt r=0.380$, which also misses the series addition of resistances.

\subsection*{(b) Barriers that belong to the wells}

Both readings follow from a slightly more general landscape. Keep the saddle energies fixed, and lower every B well by $\delta$. Escape from B in either direction is then slower by $e^{-\delta/kT}$. Define $q_A=p_A$ and $q_B=e^{-\delta/kT}p_B$. The current over barrier $i$ is $\Gamma_i$ times the drop in $q$, so over one period
\begin{equation}
\Delta q=J\left(\frac1{\Gamma_1}+\frac1{\Gamma_2}\right).
\end{equation}
The number of adatoms per length is
\begin{equation}
c=\frac{p_A+p_B}{2a}=\frac{q_A+e^{\delta/kT}q_B}{2a}.
\end{equation}
Moving one period along the current lowers both $q_A$ and $q_B$ by $\Delta q$, and hence lowers $c$ by $(1+e^{\delta/kT})\Delta q/2a$. Dividing by the period $2a$ gives the magnitude of the gradient, and
\begin{equation}
D=\frac{4a^2}{(1+e^{\delta/kT})(1/\Gamma_1+1/\Gamma_2)} .
\label{eq:general}
\end{equation}
For $\delta=0$ this is \eqref{eq:D}. In general it is \eqref{eq:D} multiplied by $2/(1+e^{\delta/kT})$.

In the second reading all saddles have the same energy, $0.6$ eV above the shallow wells, and the deep wells lie $\delta=E_2-E_1$ lower. Both rates in the last factor of \eqref{eq:general} are then $\Gamma_1$, while $e^{\delta/kT}=1/r$. Therefore
\begin{equation}
\frac{D}{D_1}=\frac{4}{(1+1/r)\,2}=\frac{2r}{1+r},
\end{equation}
the same ratio as before. The same propagation on 241 wells, with these rates, again gave $0.2526$.

The mechanism differs although the number does not. Here each hop is equally likely to go left or right, so there is no tendency to return. The adatom is slow because it spends a fraction $1/(1+r)$ of its time in deep wells. Weighting the rates with the time spent in each kind of well gives
\begin{equation}
\frac{r\,\Gamma_1+\Gamma_2}{1+r}=\frac{2\Gamma_2}{1+r},
\end{equation}
which is $D/a^2$.

\subsection*{(c) Temperature dependence}

At high temperature, $kT\gg E_2-E_1$, we have $r\to1$ and $D/D_1\to1$: the difference between the barriers no longer matters. (This is a limit of the formula; independent hops also require $kT\ll E_1$.) At low temperature $r\to0$ and
\begin{equation}
\frac{D}{D_1}\to2r,\qquad D\to2\Gamma_2a^2 .
\end{equation}
The high barriers then carry nearly all the resistance. The factor 2 remains because there is one high barrier in each length $2a$, whereas a uniform $0.7$ eV line has two. At 600 K the alternating line is $2/(1+r)=1.75$ times faster than that uniform line, about 13\% below the limiting factor of 2.

The ratio equals $1/4$ when $8r=1+r$, or $r=1/7$. Taking the logarithm of $r=e^{-(E_2-E_1)/kT}$ gives
\begin{equation}
T=\frac{E_2-E_1}{k\ln7}=596\ \mathrm K .
\end{equation}
``One quarter'' is thus a property of this barrier difference near this temperature, not of alternation as such.

For the local activation energy let $\beta=1/kT$. From \eqref{eq:D}, with $\nu$ independent of temperature,
\begin{equation}
\ln D=\ln(2a^2\nu)-\ln\left(e^{\beta E_1}+e^{\beta E_2}\right).
\end{equation}
Differentiating, and then multiplying numerator and denominator by $e^{-\beta E_2}$,
\begin{equation}
E_{\rm act}=-\frac{d\ln D}{d\beta}
=\frac{E_1e^{\beta E_1}+E_2e^{\beta E_2}}{e^{\beta E_1}+e^{\beta E_2}}
=\frac{rE_1+E_2}{1+r}=0.687\ \mathrm{eV}.
\end{equation}
Each barrier is weighted by its share of the resistance. A short Arrhenius plot around 600 K would show an energy near the higher barrier, not the mean of the two.

\subsection*{(d) Diffusivities and displacements}

The exponents are $E_1/kT=11.60$ and $E_2/kT=13.54$, so
\begin{equation}
\Gamma_1=9.1\times10^6\ \mathrm{s^{-1}},\qquad
\Gamma_2=1.3\times10^6\ \mathrm{s^{-1}} .
\end{equation}
With $a^2=(4\times10^{-8}\ \mathrm{cm})^2=1.6\times10^{-15}\ \mathrm{cm^2}$,
\begin{align}
D_1&=\Gamma_1a^2=1.46\times10^{-8}\ \mathrm{cm^2/s},\\
D&=0.2526\,D_1=3.69\times10^{-9}\ \mathrm{cm^2/s}.
\end{align}
After $t=1$ ms the root-mean-square displacement $\sqrt{2Dt}$ is 27 nm, compared with 54 nm on the uniform $0.6$ eV line. A fourfold loss of diffusivity halves the distance covered in a fixed time.

\subsection*{(e) How firm is one quarter?}

In each comparison below, quantities not mentioned keep the values used above.

\paragraph{Prefactors.} If the prefactor for the high barrier is multiplied by $s$, then $\Gamma_2\to s\Gamma_2$ and
\begin{equation}
\frac{D}{D_1}=\frac{2sr}{1+sr}.
\end{equation}
This is $0.135$ for $s=1/2$ and $0.449$ for $s=2$. Equal prefactors are therefore a substantial assumption.

\paragraph{Energies.} If the barrier difference is $0.05$ eV instead of $0.10$ eV, the ratio is $0.551$; at $0.15$ eV it is $0.104$. The error is large because $0.05$ eV is comparable with $kT$. A difference in well depth matters similarly. With the saddles fixed and every second well lowered by $\delta=0.05$ eV, \eqref{eq:general} multiplies $D$ by $0.551$, and the ratio falls to $0.139$.

\paragraph{Double jumps.} An adatom may cross two barriers before it settles. Let such jumps, of length $2a$, start from each well at rate $l$ in each direction. To isolate their effect, hold the total crossing rate of each barrier fixed. With equally occupied wells, a given barrier is crossed to the right by single hops and by double jumps from two starting wells: the one next to it and the one before. The single-hop rates must therefore be
\begin{equation}
f=\Gamma_1-2l,\qquad s_1=\Gamma_2-2l .
\end{equation}
Double jumps connect wells of the same kind. In the density-wave equations they add $-2l(1-\cos2ka)\simeq-4la^2k^2$ to both diagonal terms, and hence to $\lambda$. Thus
\begin{equation}
\frac{D}{a^2}=4l+\frac{2fs_1}{f+s_1}.
\end{equation}
For $l=0.1\,\Gamma_2$, one fifth of the high-barrier crossings belong to double jumps. Relative to a uniform line without double jumps, the ratio is then $0.2645$, about 5\% above the independent-hop value. The choice of reference matters. If one fifth of the crossings on the uniform line also belong to double jumps, with the total crossing rate again fixed at $\Gamma_1$, then $l=0.1\,\Gamma_1$ there and its diffusivity is $(\Gamma_1-2l)a^2+4la^2=1.2\,\Gamma_1a^2$. The ratio of the two lines is then $0.2645/1.2=0.220$, below the independent-hop value. The fraction is an assumed one; finding it would require the energy exchange between adatom and surface.

\paragraph{Ways round the high barriers.} Now place the lines side by side as rows of a square lattice of spacing $a$, with $0.6$ eV barriers between rows. If the rows are aligned, sideways hops join wells of the same kind and leave the motion along $x$ unchanged. Suppose instead that neighbouring rows are shifted by one well. Every sideways hop then joins A to B, and an adatom facing a high barrier can step sideways and find a low one ahead.

For a wave along $x$, the two sideways hops add $2\Gamma_1$ to both $S$ and $h$:
\begin{equation}
S=3\Gamma_1+\Gamma_2,\qquad
h=\Gamma_1e^{ika}+\Gamma_2e^{-ika}+2\Gamma_1 .
\end{equation}
Squaring the modulus and collecting the terms that vanish at $k=0$,
\begin{align}
|h|^2&=S^2-2\Gamma_1\Gamma_2(1-\cos2ka)
-4\Gamma_1(\Gamma_1+\Gamma_2)(1-\cos ka)\nonumber\\
&\simeq S^2-\left(2\Gamma_1^2+6\Gamma_1\Gamma_2\right)a^2k^2 .
\end{align}
As before, $\lambda=-S+|h|$, so $D$ is the coefficient of $k^2$ divided by $2S$:
\begin{equation}
\frac{D}{D_1}=\frac{\Gamma_1+3\Gamma_2}{3\Gamma_1+\Gamma_2}
=\frac{1+3r}{3+r}=0.456 .
\end{equation}
At low temperature this tends to $1/3$ instead of zero, since a path over low barriers alone remains open. In the reading of part (a), the one-quarter result thus needs the high barriers to be unavoidable. The reading of part (b) behaves differently: if the escape barrier belongs to the well, opposite hops stay equally likely and only the time spent in deep wells matters. On a square lattice with half the wells deep the ratio remains $2r/(1+r)$, even when whole rows of shallow wells run along $x$.

\paragraph{Tunnelling.} Near its top, treat the $0.7$ eV barrier as an inverted parabola with $|V''|=m\omega^2$. Its transmission at energy $E$ measured from the top is $[1+e^{-2\pi E/\hbar\omega}]^{-1}$. With $u=E/kT$ and $x=\hbar\omega/kT<2\pi$, thermal averaging multiplies the classical rate by
\begin{equation}
\kappa=\int_{-\infty}^{\infty}\frac{e^{-u}\,du}{1+e^{-2\pi u/x}}
=\frac{x/2}{\sin(x/2)}\simeq1+\frac{x^2}{24}.
\end{equation}
The integral follows from $\int_{-\infty}^{\infty}e^{-\sigma v}/(1+e^{-v})\,dv=\pi/\sin\pi\sigma$ with $v=2\pi u/x$ and $\sigma=x/2\pi$. For a cosine potential of height $E_2$ and period $a$, $|V''|=(E_2/2)(2\pi/a)^2$, so
\begin{equation}
\omega=\frac{2\pi}{a}\sqrt{\frac{E_2}{2m}} .
\end{equation}
The Ga mass, $69.7$ u, gives $x=0.139$ and $\kappa=1.0008$. The $0.6$ eV barrier gives $\kappa=1.0007$ in the same way, so the ratio $D/D_1$ changes by only about 0.01\%. Tunnelling is negligible here. The same formula with $E_1$ gives a well frequency $\omega/2\pi=1.6\times10^{12}\ \mathrm{s^{-1}}$, which supports the size of the chosen $\nu$. It does not support equal prefactors: if each hump is a cosine of width $a$ and its own height, the curvatures differ between the two lines, and the ratio becomes $0.263$ in transition-state theory and $0.282$ in the strong-friction limit.

\paragraph{Comparison with real growth.} The barriers used here are model values, not those of a particular III--V surface. Conventional GaAs growth is hotter than 600 K; for the same two barriers, \eqref{eq:ratio} then gives a ratio above one quarter. Raising both barriers by $0.1$ eV would multiply both diffusivities by $0.145$ at 600 K but leave their ratio unchanged. Real surfaces are two-dimensional, and reconstructed ones can have wells of several depths, so a single line of equal wells need not describe them. In the examples above, bypass raises the ratio from $0.253$ to $0.456$, and a $0.05$ eV depth difference lowers it to $0.139$. One quarter is thus the correct value for the stated model, but for a particular surface it is no more than an estimate until the network of sites and the energies are known. The values used are collected in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
barriers E1, E2: 0.60, 0.70 eV
temperature: 600 K
thermal energy kT: 0.05170 eV
E1/kT, E2/kT: 11.60, 13.54 (no unit)
(E2-E1)/kT: 1.9341 (no unit)
prefactor: 1.0e+12 1/s
mean well spacing a: 0.40 nm
hop rate over E1, one direction: 9.125e+06 1/s
hop rate over E2, one direction: 1.319e+06 1/s
rate ratio r: 0.1446 (no unit)
D/D1 from formula: 0.2526 (no unit)
D/D1 from displacement, barrier reading: 0.2526 (no unit)
D/D1 from displacement, site reading: 0.2526 (no unit)
D uniform E1: 1.460e-08 cm2/s
D uniform E2: 2.110e-09 cm2/s
D alternating: 3.688e-09 cm2/s
D alternating / D uniform E2: 1.747 (no unit)
time for diffusion length: 1.0 ms
rms displacement, uniform E1: 54.0 nm
rms displacement, alternating: 27.2 nm
wrong ratio, averaged rates: 0.5723 (no unit)
wrong ratio, averaged barriers: 0.3802 (no unit)
temperature for ratio exactly 1/4: 596.4 K
local activation energy: 0.6874 eV
ratio, slow prefactor halved: 0.1348 (no unit)
ratio, slow prefactor doubled: 0.4485 (no unit)
shift of barrier difference tested: 0.05 eV
ratio, difference smaller by shift: 0.5509 (no unit)
ratio, difference larger by shift: 0.1042 (no unit)
extra depth of every second well: 0.05 eV
factor on D from extra depth: 0.5509 (no unit)
ratio with extra depth: 0.1392 (no unit)
double-jump rate / slow hop rate: 0.10 (no unit)
ratio with double jumps: 0.2645 (no unit)
ratio with staggered-row bypass: 0.4559 (no unit)
Ga atomic mass: 69.723 u
cosine-well attempt frequency, E1: 1.61e+12 1/s
hbar*omega/kT at E2 barrier: 0.1392 (no unit)
Wigner tunnelling factor, E2: 1.00081 (no unit)
\end{verbatim}
